# Transport cross section in two dimensions and the Aharonov–Bohm flux line: a program that tests the result

```python
"""
Result under test: in two dimensions the transport cross section is
    sigma_tr = (2/k) * sum over m of sin^2(delta_m - delta_(m+1)),
and a flux line alpha (in units of h/e) gives (2/k) sin^2(pi alpha), while its
total cross section diverges in the forward direction.
Symbols: k wave number, m angular momentum, delta_m phase shift, theta angle,
f scattering amplitude, R radius of a flux tube with uniform field, x = k R.
Tests use k = 1 (lengths in 1/k); the worked example uses SI constants.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import jv, yv, jvp, yvp, hankel1


def k_sigma_tr(phases):
    """k * sigma_tr from phase shifts listed for consecutive m."""
    return 2 * np.sum(np.sin(np.diff(phases)) ** 2)


def tube_phase(m, x, alpha):
    """Phase shift (modulo pi) of a uniform-field tube, x = k R."""
    order = abs(m - alpha)
    a = (abs(m) + 1 - m) / 2 - x * x / (4 * alpha)
    b = abs(m) + 1
    ratio = float(mp.hyp1f1(a + 1, b + 1, alpha) / mp.hyp1f1(a, b, alpha))
    slope = abs(m) - alpha + 2 * alpha * a / b * ratio
    top = x * jvp(order, x) - slope * jv(order, x)
    bottom = x * yvp(order, x) - slope * yv(order, x)
    return np.pi * (abs(m) - order) / 2 + np.arctan(top / bottom)


def tube_k_sigma_tr(x, alpha):
    m_max = int(1.2 * x) + 14
    return k_sigma_tr(np.array([tube_phase(m, x, alpha)
                                for m in range(-m_max, m_max + 1)]))


def line_f2(theta, alpha):
    """k |f|^2 of the ideal flux line away from theta = 0."""
    return np.sin(np.pi * alpha) ** 2 / (2 * np.pi * np.sin(theta / 2) ** 2)


# Hard disc: scattered wave from the boundary condition, evaluated far away,
# against the phase-shift sums.
x_disc, r_far = 3.0, 1.0e5
m_list = np.arange(-25, 26)
grid = np.linspace(0, 2 * np.pi, 400, endpoint=False)
step = grid[1] - grid[0]
coef = -(1j ** (m_list % 4)) * jv(m_list, x_disc) / hankel1(m_list, x_disc)
wave = np.exp(1j * np.outer(grid, m_list)) @ (coef * hankel1(m_list, r_far))
flux_out = r_far * np.abs(wave) ** 2
disc_phases = np.arctan(jv(m_list, x_disc) / yv(m_list, x_disc))
disc_tr = k_sigma_tr(disc_phases)
disc_tot = 4 * np.sum(np.sin(disc_phases) ** 2)
assert abs(np.sum((1 - np.cos(grid)) * flux_out) * step / disc_tr - 1) < 1e-3
assert abs(np.sum(flux_out) * step / disc_tot - 1) < 1e-3

# Phase shifts with delta_m != delta_(-m): angular integral, then the linear
# Boltzmann equation solved on a ring of directions with skew scattering.
rng = np.random.default_rng(4)
skew_phases = np.concatenate([[0.0], rng.uniform(-1.5, 1.5, 7), [0.0]])
m_skew = np.arange(-4, 5)
amp = np.exp(1j * np.outer(grid, m_skew)) @ (np.exp(2j * skew_phases) - 1)
w = np.abs(amp) ** 2 / (2 * np.pi)
skew_tr = k_sigma_tr(skew_phases)
assert abs(np.sum((1 - np.cos(grid)) * w) * step / skew_tr - 1) < 1e-10
index = np.arange(grid.size)
loss = np.eye(grid.size) * np.sum(w) * step
loss = loss - step * w[(index[:, None] - index[None, :]) % grid.size]
response = np.linalg.lstsq(loss, np.cos(grid), rcond=1e-10)[0]
s_xx = np.sum(response * np.cos(grid)) * step / np.pi
s_yx = np.sum(response * np.sin(grid)) * step / np.pi
assert abs(s_yx / s_xx) > 1e-3          # skew scattering is really present
assert abs(s_xx / (s_xx ** 2 + s_yx ** 2) / skew_tr - 1) < 1e-7

# Flux line: exact wave minus incident wave, far away, against |f|^2.
alpha_test, r_line = 0.3, 2000.0
m_wide = np.arange(-2200, 2201)
nu = np.abs(m_wide - alpha_test)
radial = (-1.0) ** (m_wide % 2) * np.exp(-0.5j * np.pi * nu) * jv(nu, r_line)
for theta in (1.0, 2.0, 4.0):
    total = np.sum(radial * np.exp(1j * m_wide * theta))
    incident = np.exp(1j * r_line * np.cos(theta)
                      + 1j * alpha_test * (theta - np.pi))
    measured = r_line * abs(total - incident) ** 2
    assert abs(measured / line_f2(theta, alpha_test) - 1) < 0.02

# Angular integrals of the flux line: finite transport, divergent total.
line_tr = 2 * quad(lambda t: (1 - np.cos(t)) * line_f2(t, alpha_test),
                   1e-6, np.pi)[0]
assert abs(line_tr / (2 * np.sin(np.pi * alpha_test) ** 2) - 1) < 1e-5


def outside_cone(cut, alpha):
    return 2 * np.sin(np.pi * alpha) ** 2 / np.pi / np.tan(cut / 2)


for cut in (0.3, 0.03):
    numeric = 2 * quad(line_f2, cut, np.pi, args=(alpha_test,), limit=200)[0]
    assert abs(numeric / outside_cone(cut, alpha_test) - 1) < 1e-6
    cone = 2 * quad(lambda t: (1 - np.cos(t)) * line_f2(t, alpha_test),
                    1e-6, cut)[0]
    assert abs(cone / line_tr - cut / np.pi) < 1e-4

# Tube phase shifts against integration of the radial equation; the far
# solution is compared with field-free Bessel functions (error about 1/r).
x_ode, alpha_ode, r_end = 2.0, 0.5, 1000.0
for m in (-1, 0, 1, 2):
    def radial_equation(r, y, m=m):
        enclosed = alpha_ode * min(1.0, (r / x_ode) ** 2)
        return [y[1], -y[1] / r + (((m - enclosed) / r) ** 2 - 1) * y[0]]
    start = 0.01
    inner = solve_ivp(radial_equation, (start, x_ode), [1.0, abs(m) / start],
                      method="DOP853", rtol=1e-9, atol=1e-11)
    outer = solve_ivp(radial_equation, (x_ode, r_end),
                      inner.y[:, -1] / np.max(np.abs(inner.y[:, -1])),
                      method="DOP853", rtol=1e-9, atol=1e-11)
    value, slope = outer.y[:, -1]
    n = abs(m)
    phase = np.arctan2(value * jvp(n, r_end) - slope * jv(n, r_end),
                       value * yvp(n, r_end) - slope * yv(n, r_end))
    assert abs(np.sin(phase - tube_phase(m, x_ode, alpha_ode))) < 3e-3

# A vanishing tube must give the flux-line law, also for alpha above one;
# a wide tube must give the classical small-deflection law.
for alpha in (0.3, 0.5, 1.7):
    thin = tube_k_sigma_tr(1e-8, alpha)
    assert abs(thin / (2 * np.sin(np.pi * alpha) ** 2) - 1) < 1e-3
wide_ratio = tube_k_sigma_tr(40.0, 0.5) / (32 / 3 * 0.5 ** 2 / 40.0)
assert abs(wide_ratio - 1) < 0.05       # neglected: edge diffraction
for m in (-15, 15):                     # distant waves keep their shift
    assert abs(np.sin(tube_phase(m, 2.5, 0.5)) ** 2
               - np.sin(np.pi / 4) ** 2) < 1e-6

# Worked example: rough values for a dilute GaAs gas under a vortex film.
e, hbar, k_b = const.e, const.hbar, const.k
density = 1.0e14                        # m^-2
mass = 0.067 * const.m_e
field = 1.0e-3                          # T, mean applied field
temperature = 0.3                       # K
mobility_bg = 100.0                     # m^2/Vs, other scatterers
radius = 100e-9                         # m, vortex field at the gas
g_factor = 0.44                         # magnitude
vortex_flux = const.h / (2 * e)
alpha = vortex_flux / (const.h / e)
k_f = np.sqrt(2 * np.pi * density)
e_f = (hbar * k_f) ** 2 / (2 * mass)
n_v = field / vortex_flux
spacing = 1 / np.sqrt(n_v)
sigma_line = 2 * np.sin(np.pi * alpha) ** 2 / k_f
path_line = 1 / (n_v * sigma_line)
velocity = hbar * k_f / mass
mobility_line = e * path_line / (mass * velocity)
assert abs(mobility_line / (e / (2 * hbar * n_v)) - 1) < 1e-10
x_real = k_f * radius
strength = tube_k_sigma_tr(x_real, alpha)
sigma_real = strength / k_f
mobility_real = mobility_line * sigma_line / sigma_real
rho_bg = 1 / (density * e * mobility_bg)
rho_line = 1 / (density * e * mobility_line)
rho_real = 1 / (density * e * mobility_real)

# Thermal mean of the vortex scattering rate, which scales as k sigma_tr.
thermal = k_b * temperature
u = np.linspace(-8, 8, 41)
energies = e_f + u * thermal
weight = energies / np.cosh(u / 2) ** 2
rates = np.array([tube_k_sigma_tr(x_real * np.sqrt(en / e_f), alpha)
                  for en in energies])
thermal_ratio = np.sum(weight * rates) / np.sum(weight) / strength
tube_field = vortex_flux / (np.pi * radius ** 2)
mu_b = const.physical_constants["Bohr magneton"][0]
zeeman = g_factor * mu_b * tube_field / 2
cone_angle = 1 / np.sqrt(k_f * spacing)

print(f"Hard disc, kR = {x_disc:.1f}: k*sigma_tot = {disc_tot:.4f}")
print(f"Hard disc, kR = {x_disc:.1f}: k*sigma_tr = {disc_tr:.4f}")
print(f"Electron density = {density * 1e-4:.2e} cm^-2")
print(f"Effective mass = {mass / const.m_e:.3f} electron masses")
print(f"Mean magnetic field = {field * 1e3:.2f} mT")
print(f"Temperature = {temperature:.2f} K")
print(f"Background mobility = {mobility_bg * 1e4:.2e} cm2/Vs")
print(f"Rough vortex radius = {radius * 1e9:.0f} nm")
print(f"Flux per vortex alpha = {alpha:.3f} (unit h/e)")
print(f"Fermi wave number = {k_f * 1e-9:.5f} nm^-1")
print(f"Fermi wavelength = {2 * np.pi / k_f * 1e9:.1f} nm")
print(f"Fermi energy = {e_f / e * 1e3:.4f} meV")
print(f"Vortex density = {n_v * 1e-4:.3e} cm^-2")
print(f"Vortex spacing = {spacing * 1e9:.0f} nm")
print(f"Ideal line: sigma_tr = {sigma_line * 1e9:.2f} nm")
print(f"Ideal line: transport path = {path_line * 1e9:.0f} nm")
print(f"Ideal line: vortex mobility = {mobility_line * 1e4:.3e} cm2/Vs")
for degrees in (10.0, 1.0, 0.1):
    part = outside_cone(np.radians(degrees), alpha) / k_f * 1e9
    print(f"Ideal line: total outside {degrees:.1f} deg = {part:.1f} nm")
for r_nm in (10, 30, 100, 300):
    x = k_f * r_nm * 1e-9
    ratio = tube_k_sigma_tr(x, alpha) / (k_f * sigma_line)
    classical = 16 / 3 * alpha ** 2 / x
    print(f"Tube R = {r_nm} nm: kR = {x:.3f}, sigma_tr/ideal = {ratio:.4f},"
          f" small-deflection law = {classical:.4f}")
print(f"Real tube: sigma_tr = {sigma_real * 1e9:.2f} nm")
print(f"Real tube: vortex mobility = {mobility_real * 1e4:.3e} cm2/Vs")
print(f"Background sheet resistivity = {rho_bg:.1f} ohm")
print(f"Added by ideal lines = {rho_line:.2f} ohm")
print(f"Added by real tubes = {rho_real:.2f} ohm")
print(f"Wide-tube test, kR = 40: quantum/classical = {wide_ratio:.4f}")
print(f"Forward cone angle 1/sqrt(k*spacing) = {cone_angle:.3f} rad")
print(f"Share of ideal sigma_tr in that cone = {cone_angle / np.pi:.4f}")
print(f"Thermal energy / Fermi energy = {thermal / e_f:.4f}")
print(f"Thermal mean rate / rate at Fermi energy = {thermal_ratio:.4f}")
print(f"Field inside real tube = {tube_field * 1e3:.1f} mT")
print(f"Zeeman energy / Fermi energy = {zeeman / e_f:.5f}")
print(f"Landau spacing / thermal energy = "
      f"{hbar * e * field / mass / thermal:.4f}")
print("no test failed")
```

Running it gives:

```
Hard disc, kR = 3.0: k*sigma_tot = 14.8268
Hard disc, kR = 3.0: k*sigma_tr = 9.4057
Electron density = 1.00e+10 cm^-2
Effective mass = 0.067 electron masses
Mean magnetic field = 1.00 mT
Temperature = 0.30 K
Background mobility = 1.00e+06 cm2/Vs
Rough vortex radius = 100 nm
Flux per vortex alpha = 0.500 (unit h/e)
Fermi wave number = 0.02507 nm^-1
Fermi wavelength = 250.7 nm
Fermi energy = 0.3573 meV
Vortex density = 4.836e+07 cm^-2
Vortex spacing = 1438 nm
Ideal line: sigma_tr = 79.79 nm
Ideal line: transport path = 25916 nm
Ideal line: vortex mobility = 1.571e+07 cm2/Vs
Ideal line: total outside 10.0 deg = 290.3 nm
Ideal line: total outside 1.0 deg = 2910.3 nm
Ideal line: total outside 0.1 deg = 29103.3 nm
Tube R = 10 nm: kR = 0.251, sigma_tr/ideal = 0.9796, small-deflection law = 5.3192
Tube R = 30 nm: kR = 0.752, sigma_tr/ideal = 0.8684, small-deflection law = 1.7731
Tube R = 100 nm: kR = 2.507, sigma_tr/ideal = 0.4841, small-deflection law = 0.5319
Tube R = 300 nm: kR = 7.520, sigma_tr/ideal = 0.1753, small-deflection law = 0.1773
Real tube: sigma_tr = 38.62 nm
Real tube: vortex mobility = 3.245e+07 cm2/Vs
Background sheet resistivity = 624.2 ohm
Added by ideal lines = 39.73 ohm
Added by real tubes = 19.23 ohm
Wide-tube test, kR = 40: quantum/classical = 0.9995
Forward cone angle 1/sqrt(k*spacing) = 0.167 rad
Share of ideal sigma_tr in that cone = 0.0530
Thermal energy / Fermi energy = 0.0724
Thermal mean rate / rate at Fermi energy = 0.9975
Field inside real tube = 65.8 mT
Zeeman energy / Fermi energy = 0.00235
Landau spacing / thermal energy = 0.0668
no test failed
```
